# Coulomb matrix elements of interstitial plane waves in the mixed product basis: test program

```python
# Coulomb matrix of the mixed product basis, elements with interstitial plane waves (IPW).
# Hartree atomic units. v_IJ = int_cell int_all M_I*(r) M_J(r')/|r-r'|, unit Ha bohr^3.
# IPW: Omega^-1/2 exp(iq.r) Theta(r), q=k+G.  MT: sum_T exp(ik.T) M(r) Y_LM in sphere a.
# N_lm=sqrt(4pi/(2l+1)/((l+m)!(l-m)!)), I_lm=sqrt(4pi/(2l+1)(l+m)!(l-m)!) Y_lm/r^(l+1),
# S^ab_lm=sum'_T exp(ik.T) I_lm(R_b+T-R_a), Q=int r^(L+2) M dr,
# mu^a_lm(q)=Omega^-1/2 e^{iq.R_a} 4pi i^l Y*_lm(q) N_lm s^(l+2) j_(l+1)(qs)/q.
# Tested against the reciprocal sum sum_p c_I*(p) 4pi/p^2 c_J(p):
# v(aLM,G)=Q{Omega^-1/2 e^{iq.R_a}4pi i^L Y*_LM 4pi s^(1-L) j_(L-1)(qs)/((2L+1)q)
#            -(-1)^M N_LM sum_blm (-1)^l mu^b_lm S^ab_(L+l,m-M)}
# v(G,G')=4pi/q^2 Theta_(G-G') -16pi^2/Omega sum_a e^{i(G'-G).R_a} s^3/(qq')
#          sum_l P_l j_(l+1)(qs) j_(l-1)(q's) + sum (-1)^(M+l) mu^a*_LM mu^b_lm S^ab_(L+l,m-M)
import numpy as np, mpmath
from math import factorial, pi, sqrt
from scipy.special import spherical_jn, gammaincc, erfc, eval_legendre
from scipy.integrate import quad
from scipy.constants import physical_constants as pc

alat = 6.0; Om = alat**3; b = 2*pi/alat
pos = alat*np.array([[0, 0, 0], [0.5, 0.5, 0.45]]); rad = [2.5, 2.0]
k0 = b*np.array([0.1, 0.2, 0.3])
Gint = [(0, 0, 0), (1, 0, 0), (0, -1, 1)]; Gs = [b*np.array(g, float) for g in Gint]
LP = 16; LS = 2*LP
nrm = lambda v: np.linalg.norm(v, axis=-1)

def sj(l, x):
    return np.cos(x)/x if l == -1 else spherical_jn(l, x)

def ylm_all(lmax, v):
    v = np.atleast_2d(v); r = nrm(v); ct = v[:, 2]/r
    st = np.hypot(v[:, 0], v[:, 1])/r; phi = np.arctan2(v[:, 1], v[:, 0])
    Y = np.zeros(((lmax+1)**2, len(v)), complex); pmm = np.full(len(v), 1/sqrt(4*pi))
    for m in range(lmax+1):
        if m > 0:
            pmm = -sqrt((2*m+1)/(2*m))*st*pmm
        e = np.exp(1j*m*phi); p2 = 0*pmm; p1 = pmm
        for l in range(m, lmax+1):
            if l > m:
                A = sqrt((4*l*l-1)/(l*l-m*m)); B = sqrt(((l-1)**2-m*m)/abs(4*(l-1)**2-1))
                p1, p2 = A*(ct*p1-B*p2), p1
            Y[l*l+l+m] = p1*e; Y[l*l+l-m] = (-1)**m*np.conj(p1*e)
    return Y

ll = np.array([l for l in range(LS+1) for m in range(-l, l+1)])
mm = np.array([m for l in range(LS+1) for m in range(-l, l+1)])
ff = np.array([sqrt(float(factorial(int(l+m)))*float(factorial(int(l-m)))) for l, m in zip(ll, mm)])
CI = np.sqrt(4*pi/(2*ll+1))*ff; NR = np.sqrt(4*pi/(2*ll+1))/ff
n1 = (LP+1)**2; l1 = ll[:n1]; m1 = mm[:n1]
Lsum = l1[:, None]+l1[None, :]
IDX = Lsum**2+Lsum+(m1[None, :]-m1[:, None])
SIGN = (-1.0)**(np.abs(m1)[:, None]+l1[None, :])
dfac = np.array([float(np.prod(np.arange(1.0, 2*l, 2))) for l in range(LS+1)])
def grid(n):
    x = np.arange(-n, n+1); return np.stack(np.meshgrid(x, x, x, indexing='ij'), -1).reshape(-1, 3)

def ewald(k, tau, eta):
    T = alat*grid(4); D = T+tau; keep = nrm(D) > 1e-9; T, D = T[keep], D[keep]; r = nrm(D)
    ls = np.arange(LS+1)[:, None]
    w = gammaincc(ls+0.5, (eta*r)**2)/r**(ls+1)*np.exp(1j*(T@k))
    S = (ylm_all(LS, D)*w[ll]).sum(1)
    p = b*grid(6)-k; pn = nrm(p)
    w = 4*pi/Om*(-1j)**ls*pn**(ls-2.0)/dfac[:, None]*np.exp(-pn**2/(4*eta**2)+1j*(p@tau))
    S = CI*(S+(ylm_all(LS, p)*w[ll]).sum(1))
    if nrm(tau) < 1e-9:
        S[0] -= 2*eta/sqrt(pi)
    return S

def couplings(k):
    return [[SIGN*ewald(k, pos[c]-pos[a], 0.35)[IDX] for c in range(2)] for a in range(2)]
def theta_mt(g):
    g = np.atleast_2d(g); out = 0
    for R, s in zip(pos, rad):
        x = nrm(g)*s; y = np.where(x < 1e-8, 1.0, x)
        f = np.where(x < 1e-8, 1/3, (np.sin(y)-y*np.cos(y))/y**3)
        out = out+4*pi*s**3/Om*f*np.exp(-1j*(g@R))
    return out
def theta(g):
    return (nrm(np.atleast_2d(g)) < 1e-8)*1.0-theta_mt(g)
def mu(q, a, lc=LP):
    qn = nrm(q); s = rad[a]
    return (l1 <= lc)*np.exp(1j*q@pos[a])/sqrt(Om)*4*pi*1j**l1*np.conj(ylm_all(LP, q)[:, 0]) \
        * NR[:n1]*s**(l1+2.0)*spherical_jn(l1+1, qn*s)/qn
xg, wg = np.polynomial.legendre.leggauss(40)
def nodes(s):
    return s*(xg+1)/2, s*wg/2
def vl(l, q, s, r):
    return 4*pi*sj(l, q*r)/q**2-4*pi*r**l*s**(1-l)*sj(l-1, q*s)/((2*l+1)*q)

def ipw_ipw(k, W, G, Gp, lc=LP):
    q, qp = k+G, k+Gp; x, y = nrm(q), nrm(qp); c = q@qp/(x*y)
    t1 = 4*pi/x**2*theta(G-Gp)[0]
    t2 = -sum(16*pi**2/Om*np.exp(1j*(Gp-G)@R)*s**3/(x*y)*eval_legendre(l, c)*sj(l+1, x*s)*sj(l-1, y*s)
              for R, s in zip(pos, rad) for l in range(lc+1))
    t3 = sum(np.conj(mu(q, a, lc))@W[a][e]@mu(qp, e, lc) for a in range(2) for e in range(2))
    return t1, t2, t3
def radial(a, L, c):
    s = rad[a]; r, w = nodes(s); f = r**L*(1-c*r*r/s**2); al = 1/sqrt(w@(r*r*f*f))
    return al, r, w, al*f
def mt_ipw(k, W, a, L, M, c, G):
    q = k+G; x = nrm(q); s = rad[a]; i = L*L+L+M
    al, r, w, f = radial(a, L, c); Q = w@(r**(L+2)*f)
    ray = np.exp(1j*q@pos[a])/sqrt(Om)*4*pi*1j**L*np.conj(ylm_all(L, q)[i, 0])
    full = ray*4*pi/x**2*(w@(r*r*f*sj(L, x*r))); ons = -ray*(w@(r*r*f*vl(L, x, s, r)))
    surf = ray*Q*4*pi*s**(1-L)*sj(L-1, x*s)/((2*L+1)*x)
    off = -Q*NR[i]*sum(W[a][e][i]@mu(q, e) for e in range(2))
    return Q, full, ons, surf, off

# spherical harmonics, screened plane-wave potential, Rayleigh expansion
v = np.array([0.5, -0.9, 0.7]); th = float(np.arccos(v[2]/nrm(v))); ph = float(np.arctan2(v[1], v[0]))
Yv = ylm_all(LS, v)[:, 0]
for l, m in [(1, 1), (5, -3), (20, 7), (32, -11)]:
    assert abs(Yv[l*l+l+m]-complex(mpmath.spherharm(l, m, th, ph))) < 1e-11
q1, q2 = k0+Gs[1], k0+Gs[2]; x1, x2 = nrm(q1), nrm(q2)
for lam in (0.5, 0.05):
    val = 4*pi/x1*quad(lambda r: np.exp(-lam*r), 0, np.inf, weight='sin', wvar=x1)[0]
    assert abs(val-4*pi/(x1**2+lam**2)) < 1e-6
ray = 4*pi*np.sum(1j**ll*spherical_jn(ll, x2*nrm(v))*np.conj(ylm_all(LS, q2)[:, 0])*Yv)
assert abs(ray-np.exp(1j*q2@v)) < 1e-11
# on-site potential and on-site double integral from the Laplace kernel by quadrature
s = rad[0]; rr, ww = nodes(s)
for l in (0, 1, 3):
    Vq = np.array([4*pi/(2*l+1)*(quad(lambda t: t**(l+2)*sj(l, x2*t), 0, r)[0]/r**(l+1)
                   + r**l*quad(lambda t: t**(1-l)*sj(l, x2*t), r, s)[0]) for r in rr])
    assert np.max(abs(Vq-vl(l, x2, s, rr))) < 1e-8
    rest = ww@(rr**2*sj(l, x1*rr)*Vq)-4*pi/x2**2*(ww@(rr**2*sj(l, x1*rr)*sj(l, x2*rr)))
    assert abs(rest+4*pi/(2*l+1)*s**3*sj(l+1, x1*s)*sj(l-1, x2*s)/(x1*x2)) < 1e-8
ov = sum((2*l+1)*eval_legendre(l, q1@q2/(x1*x2))*(ww@(rr**2*sj(l, x1*rr)*sj(l, x2*rr))) for l in range(LP+1))
gs = nrm(q1-q2)*s
assert abs(ov-s**3*sj(1, gs)/gs) < 1e-10
# two-centre expansion for two point charges
u = np.array([-0.6, 0.4, 0.8]); D = pos[1]
Rv = NR[:n1]*nrm(v)**l1*Yv[:n1]; Ru = NR[:n1]*nrm(u)**l1*ylm_all(LP, u)[:, 0]
ID = CI*ylm_all(LS, D)[:, 0]/nrm(D)**(ll+1.0)
assert abs(Rv@(SIGN*ID[IDX])@np.conj(Ru)-1/nrm(D-v+u)) < 1e-7
# structure constants: independence of eta, direct lattice sum for l=10..12
for tau in (np.zeros(3), pos[1]):
    sc = 5.0**(ll+1.0)/CI; Sa = ewald(k0, tau, 0.35)
    assert np.max(abs(Sa-ewald(k0, tau, 0.45))*sc) < 1e-9
    T = alat*grid(8); T = T[nrm(T+tau) > 1e-9]
    dirs = (ylm_all(12, T+tau)[100:]/nrm(T+tau)**(ll[100:169, None]+1.0))@np.exp(1j*(T@k0))
    assert np.max(abs(dirs*CI[100:169]-Sa[100:169])*sc[100:169]) < 1e-7

# reciprocal reference: smooth cutoffs 60 and 45 1/bohr, Richardson for the Gc^-3 tail;
# the remaining Gc^-5 tail (about 1e-7) sets the tolerance 2e-6
W = couplings(k0); g1, g2 = 60.0, 45.0
Gall = b*grid(int(g1/b)+1); Gall = Gall[nrm(Gall+k0) < g1]; p = Gall+k0; pn = nrm(p)
w1, w2 = [0.5*erfc((pn/g-0.7)/0.1) for g in (g1, g2)]
ker = 4*pi/pn**2*(g1**3*w1-g2**3*w2)/(g1**3-g2**3)
cG = [theta(Gall-G) for G in Gs]
cf = lambda z: f"{z.real:+.7f}{z.imag:+.7f}i"
conv = pc['Hartree energy in eV'][0]*(pc['Bohr radius'][0]*1e10)**3
print(f"a = {alat} bohr, Omega = {Om:.1f} bohr^3, 2pi/a = {b:.6f} 1/bohr")
print(f"s = {rad} bohr, R_2 = {pos[1].round(4).tolist()} bohr, min distance {nrm(pos[1]):.4f} bohr")
print(f"k = (0.1,0.2,0.3) 2pi/a, l_PW = {LP}, reference plane waves {len(pn)}")
for g, G in zip(Gint, Gs):
    print(f"G={g}: |q| = {nrm(k0+G):.6f} 1/bohr, q s_1 = {nrm(k0+G)*rad[0]:.4f}, 4pi/q^2 = {4*pi/nrm(k0+G)**2:.6f} Ha bohr^3")
print(f"Theta_0 = {theta(Gs[0])[0].real:.6f}, Theta_(-1,0,0) = {cf(theta(-Gs[1])[0])}")
print(f"S^11_00 = {cf(W[0][0][0, 0])}, S^12_00 = {cf(W[0][1][0, 0])} 1/bohr")
print("IPW-IPW elements in Ha bohr^3 (formula | reciprocal sum)")
V = np.array([[sum(ipw_ipw(k0, W, G, Gp)) for Gp in Gs] for G in Gs])
assert np.max(abs(V-V.conj().T)) < 1e-9
for i in range(3):
    for j in range(i, 3):
        ref = np.sum(np.conj(cG[i])*ker*cG[j])
        assert abs(ref-V[i, j]) < 2e-6
        print(f" {Gint[i]},{Gint[j]}: {cf(V[i, j])} | {cf(ref)}")
raw = np.sum(abs(cG[1])**2*4*pi/pn**2*w1)
print(f"tail removed by extrapolation, (100),(100): {V[1, 1].real-raw:.2e} Ha bohr^3")
ev = np.linalg.eigvalsh(V); assert ev[0] > 0
print("eigenvalues:", ", ".join(f"{e:.6f}" for e in ev), "Ha bohr^3")
for i, j in [(1, 1), (0, 1)]:
    t1, t2, t3 = ipw_ipw(k0, W, Gs[i], Gs[j]); x, y = nrm(k0+Gs[i]), nrm(k0+Gs[j])
    tm = theta_mt(Gs[i]-Gs[j])[0]; ons = 0
    for R, s in zip(pos, rad):
        r, w = nodes(s); c = (k0+Gs[i])@(k0+Gs[j])/(x*y)
        ons += sum(4*pi/Om*np.exp(1j*(Gs[j]-Gs[i])@R)*(2*l+1)*eval_legendre(l, c)
                   * (w@(r*r*sj(l, x*r)*vl(l, y, s, r))) for l in range(LP+1))
    pw = 4*pi/x**2*(i == j)
    assert abs(pw-4*pi*tm*(1/x**2+1/y**2)+ons+t3-V[i, j]) < 1e-9
    print(f"breakdown {Gint[i]},{Gint[j]} in Ha bohr^3, Theta^MT_(G-G') = {cf(tm)}")
    print(f"  PW-PW {pw:.7f}, cross 1/q^2 {cf(-4*pi*tm/x**2)}, cross 1/q'^2 {cf(-4*pi*tm/y**2)}")
    print(f"  on-site {cf(ons)}, off-site {cf(t3)}")
    print(f"  compact: step term {cf(t1)}, Bessel term {cf(t2)}")
err = {lc: abs(sum(ipw_ipw(k0, W, Gs[1], Gs[1], lc))-V[1, 1]) for lc in (2, 4, 6, 8, 12)}
assert err[2] > 1e-3 and err[12] < 1e-8 and err[2] > err[4] > err[8]
for lc, e in err.items():
    print(f"Rayleigh cut at l={lc}: error of (100),(100) = {e:.2e} Ha bohr^3")

print("MT-IPW elements, M = alpha r^L (1 - c r^2/s^2), in Ha bohr^3")
Yp = ylm_all(2, p); res = []
for a, L, M, c, j in [(0, 0, 0, 0.0, 0), (1, 1, 1, 1.0, 1), (0, 2, -1, 0.0, 2), (0, 1, 1, 1.4, 1)]:
    Q, full, ons, surf, off = mt_ipw(k0, W, a, L, M, c, Gs[j]); s = rad[a]
    al, r, w, f = radial(a, L, c)
    ft = lambda t: al*((1-c)*s**(L+2)*sj(L+1, t*s)/t+2*c*s**(L+1)*sj(L+2, t*s)/t**2)
    assert abs(ft(3.3)-w@(r*r*f*sj(L, 3.3*r))) < 1e-11
    cM = np.exp(-1j*(p@pos[a]))/sqrt(Om)*4*pi*(-1j)**L*Yp[L*L+L+M]*ft(pn)
    ref = np.sum(np.conj(cM)*ker*cG[j]); res.append(surf+off)
    assert abs(full+ons-surf) < 1e-10 and abs(ref-surf-off) < 2e-6
    print(f" atom {a+1}, L={L}, M={M}, c={c}, G={Gint[j]}: alpha = {al:.6f} bohr^-(L+3/2), Q = {Q:.6f} bohr^(L+3/2)")
    print(f"  full PW {cf(full)}, on-site {cf(ons)}, their sum {cf(surf)}")
    print(f"  off-site {cf(off)}, total {cf(surf+off)} | reciprocal {cf(ref)}")
assert abs(ref) < 2e-6 and abs(full) > 1e-2   # zero moment: no coupling though the PW term is finite

ks = 1e-3*k0; vs = sum(ipw_ipw(ks, couplings(ks), Gs[1], Gs[1]))*(ks@ks)
lim = 4*pi*abs(theta(-Gs[1])[0])**2
assert abs(vs-lim) < 1e-3*lim
print(f"|k| = {nrm(ks):.4e} 1/bohr: k^2 v(100,100) = {vs.real:.6f}, 4pi|Theta|^2 = {lim:.6f} Ha bohr")
print(f"1 Ha bohr^3 = {conv:.6f} eV Angstrom^3")
print(f"v(100,100) = {V[1, 1].real*conv:.5f}, v(000,000) = {V[0, 0].real*conv:.5f} eV Angstrom^3")
print(f"|v(atom 2, L=1, M=1; 100)| = {abs(res[1]):.7f} Ha bohr^3 = {abs(res[1])*conv:.5f} eV Angstrom^3")
print("finished without a failed check")
```

It prints:

```
a = 6.0 bohr, Omega = 216.0 bohr^3, 2pi/a = 1.047198 1/bohr
s = [2.5, 2.0] bohr, R_2 = [3.0, 3.0, 2.7] bohr, min distance 5.0289 bohr
k = (0.1,0.2,0.3) 2pi/a, l_PW = 16, reference plane waves 787893
G=(0, 0, 0): |q| = 0.391825 1/bohr, q s_1 = 0.9796, 4pi/q^2 = 81.851114 Ha bohr^3
G=(1, 0, 0): |q| = 1.212219 1/bohr, q s_1 = 3.0305, 4pi/q^2 = 8.551609 Ha bohr^3
G=(0, -1, 1): |q| = 1.601904 1/bohr, q s_1 = 4.0048, 4pi/q^2 = 4.897075 Ha bohr^3
Theta_0 = 0.541851, Theta_(-1,0,0) = -0.0432655-0.0000000i
S^11_00 = -0.0544773+0.0000000i, S^12_00 = -0.0434603-0.2361215i 1/bohr
IPW-IPW elements in Ha bohr^3 (formula | reciprocal sum)
 (0, 0, 0),(0, 0, 0): +25.0624098-0.0000000i | +25.0624098+0.0000000i
 (0, 0, 0),(1, 0, 0): -1.9669827-0.0452073i | -1.9669827-0.0452073i
 (0, 0, 0),(0, -1, 1): -4.5853245+0.8209164i | -4.5853245+0.8209164i
 (1, 0, 0),(1, 0, 0): +3.6215353-0.0000000i | +3.6215353+0.0000000i
 (1, 0, 0),(0, -1, 1): +0.5873881-0.0828338i | +0.5873881-0.0828338i
 (0, -1, 1),(0, -1, 1): +2.8788042+0.0000000i | +2.8788042+0.0000000i
tail removed by extrapolation, (100),(100): 1.15e-05 Ha bohr^3
eigenvalues: 1.915518, 3.460888, 26.186343 Ha bohr^3
breakdown (1, 0, 0),(1, 0, 0) in Ha bohr^3, Theta^MT_(G-G') = +0.4581489+0.0000000i
  PW-PW 8.5516089, cross 1/q^2 -3.9179104+0.0000000i, cross 1/q'^2 -3.9179104+0.0000000i
  on-site +4.1896264+0.0000000i, off-site -1.2838791-0.0000000i
  compact: step term +4.6336984+0.0000000i, Bessel term +0.2717159-0.0000000i
breakdown (0, 0, 0),(1, 0, 0) in Ha bohr^3, Theta^MT_(G-G') = +0.0432655+0.0000000i
  PW-PW 0.0000000, cross 1/q^2 -3.5413273-0.0000000i, cross 1/q'^2 -0.3699894-0.0000000i
  on-site +1.8141610+0.0000000i, off-site +0.1301731-0.0452073i
  compact: step term -3.5413273-0.0000000i, Bessel term +1.4441716+0.0000000i
Rayleigh cut at l=2: error of (100),(100) = 1.12e-01 Ha bohr^3
Rayleigh cut at l=4: error of (100),(100) = 8.94e-04 Ha bohr^3
Rayleigh cut at l=6: error of (100),(100) = 3.56e-06 Ha bohr^3
Rayleigh cut at l=8: error of (100),(100) = 1.33e-08 Ha bohr^3
Rayleigh cut at l=12: error of (100),(100) = 1.11e-13 Ha bohr^3
MT-IPW elements, M = alpha r^L (1 - c r^2/s^2), in Ha bohr^3
 atom 1, L=0, M=0, c=0.0, G=(0, 0, 0): alpha = 0.438178 bohr^-(L+3/2), Q = 2.282177 bohr^(L+3/2)
  full PW +40.8781721+0.0000000i, on-site -15.7646722-0.0000000i, their sum +25.1135000+0.0000000i
  off-site -4.7204185-0.1371785i, total +20.3930815-0.1371785i | reciprocal +20.3930815-0.1371785i
 atom 2, L=1, M=1, c=1.0, G=(1, 0, 0): alpha = 1.109265 bohr^-(L+3/2), Q = 2.028370 bohr^(L+3/2)
  full PW -1.4265774-0.0571764i, on-site +0.8848913+0.0354659i, their sum -0.5416860-0.0217105i
  off-site -0.0695309+0.1653877i, total -0.6112169+0.1436773i | reciprocal -0.6112169+0.1436773i
 atom 1, L=2, M=-1, c=0.0, G=(0, -1, 1): alpha = 0.107092 bohr^-(L+3/2), Q = 9.337724 bohr^(L+3/2)
  full PW -0.1076900+0.8615201i, on-site +0.0829734-0.6637873i, their sum -0.0247166+0.1977328i
  off-site +0.1525764+0.2005924i, total +0.1278598+0.3983252i | reciprocal +0.1278598+0.3983252i
 atom 1, L=1, M=1, c=1.4, G=(1, 0, 0): alpha = 0.758947 bohr^-(L+3/2), Q = -0.000000 bohr^(L+3/2)
  full PW -0.0989713-0.5443419i, on-site +0.0989713+0.5443419i, their sum +0.0000000+0.0000000i
  off-site -0.0000000+0.0000000i, total -0.0000000+0.0000000i | reciprocal -0.0000000+0.0000000i
|k| = 3.9183e-04 1/bohr: k^2 v(100,100) = 0.023524, 4pi|Theta|^2 = 0.023523 Ha bohr
1 Ha bohr^3 = 4.032311 eV Angstrom^3
v(100,100) = 14.60316, v(000,000) = 101.05944 eV Angstrom^3
|v(atom 2, L=1, M=1; 100)| = 0.6278768 Ha bohr^3 = 2.53179 eV Angstrom^3
finished without a failed check
```
